# Lanczos continued fraction and moment conservation

## Definitions

Let $H$ be a bounded self-adjoint Hamiltonian and $|\phi\rangle$ a start vector, for instance an orbital on a surface atom. For $\operatorname{Im}z\neq0$ define

$$G(z)=\langle\phi|(z-H)^{-1}|\phi\rangle=\int\frac{\rho(\omega)}{z-\omega}\,d\omega,\qquad m_k=\langle\phi|H^k|\phi\rangle=\int\omega^k\rho(\omega)\,d\omega .$$

Here $\rho(\omega)=-\pi^{-1}\operatorname{Im}G(\omega+i0^+)\ge0$ is the local density of states, taken to be an integrable function with $m_0>0$. It vanishes outside a band $[E_1,E_2]$ of width $W=E_2-E_1$ and centre $E_c=(E_1+E_2)/2$.

The Lanczos recursion starts from $v_0=\phi/\sqrt{m_0}$, with $b_0v_{-1}=0$:

$$b_{n+1}v_{n+1}=Hv_n-a_nv_n-b_nv_{n-1},\qquad a_n=\langle v_n|H|v_n\rangle .$$

The number $b_{n+1}>0$ normalises $v_{n+1}$. Here $N$ steps mean that $a_0,\dots,a_{N-1}$ and $b_1,\dots,b_{N-1}$ are kept.

## Statement

**1. Continued fraction.** The $N$-step Green's function is

$$G_N(z)=\cfrac{m_0}{z-a_0-\cfrac{b_1^2}{z-a_1-\cdots-\cfrac{b_{N-1}^2}{z-a_{N-1}}}}=\sum_{j=1}^{N}\frac{w_j}{z-\varepsilon_j},$$

with $N$ distinct real poles and all $w_j>0$. Its first coefficients are $a_0=m_1/m_0$ and $b_1^2=m_2/m_0-a_0^2$.

**2. Moments.** The poles and weights satisfy

$$\sum_jw_j\varepsilon_j^k=m_k\quad(0\le k\le2N-1),\qquad m_{2N}-\sum_jw_j\varepsilon_j^{2N}=m_0b_1^2\cdots b_N^2>0 .$$

**3. Limits.** If $\rho>0$ almost everywhere in $[E_1,E_2]$, then $a_n\to E_c$ and $b_n\to W/4$.

**4. Terminator.** Setting $a_n=E_c$ and $b_n=b_\infty=W/4$ for all $n\ge N$ replaces the last denominator by $z-a_{N-1}-b_\infty^2\tau(z)$, where

$$\tau(z)=\frac{z-E_c-\sqrt{z-E_1}\sqrt{z-E_2}}{2b_\infty^2}$$

with principal square roots. The terminated function has the same moments $m_0,\dots,m_{2N-1}$.

Rakhmanov's theorem, whose condition is the one in item 3, supplies the existence of the limits. Each route below finds their values.

## Route A: projection onto the Krylov space

**Tridiagonal form.** Suppose $v_0,\dots,v_n$ are orthonormal. The choice of $a_n$ makes the new vector orthogonal to $v_n$. It is orthogonal to $v_{n-1}$ because $\langle v_{n-1}|Hv_n\rangle=\langle Hv_{n-1}|v_n\rangle=b_n$. For $m<n-1$, $Hv_m$ lies in the span of $v_0,\dots,v_{m+1}$, so $\langle v_m|Hv_n\rangle=0$. The set therefore stays orthonormal.

The recursion cannot stop. A vanishing $b_{n+1}$ would mean $p(H)\phi=0$ for a polynomial $p$ of degree $n+1$, hence $\int p^2\rho\,d\omega=0$. That would confine $\rho$ to the zeros of $p$, which an integrable function with $m_0>0$ does not allow.

Let $P$ project onto the span of $v_0,\dots,v_{N-1}$. In this basis $PHP$ is the real symmetric matrix $J_N$ with diagonal $a_n$ and off-diagonal $b_n$.

**Continued fraction.** Define $G_N=m_0[(z-J_N)^{-1}]_{00}$. Let $g_n$ be the first diagonal element of the inverse of the block of $z-J_N$ with indices $n,\dots,N-1$. Block inversion eliminates all indices above $n$ and gives

$$g_n=\frac1{z-a_n-b_{n+1}^2g_{n+1}},\qquad g_{N-1}=\frac1{z-a_{N-1}} .$$

Iteration from $n=N-2$ down to $0$ gives the fraction in item 1, with $G_N=m_0g_0$.

**Poles and weights.** Let $J_Ny_j=\varepsilon_jy_j$ with normalised real $y_j$. The spectral decomposition gives real poles $\varepsilon_j$ and weights $w_j=m_0\,y_j(0)^2$. If $y_j(0)$ were zero, the rows of the eigenvalue equation would give $y_j(1)=0$, $y_j(2)=0$ and so on, because every $b_n$ is nonzero. Hence $w_j>0$. Two independent eigenvectors with one eigenvalue could be combined into one with vanishing first component, so the $N$ eigenvalues are distinct.

**Moments.** For $r\le N-1$ the vector $H^rv_0$ lies in the projected space, and so do all lower powers. Therefore $(PHP)^rv_0=H^rv_0$. For $r,s\le N-1$,

$$\langle v_0|H^{r}HH^{s}|v_0\rangle=\langle H^rv_0|PHP|H^sv_0\rangle=\langle v_0|(PHP)^{r+s+1}|v_0\rangle .$$

The exponent $r+s+1$ takes every value from $1$ to $2N-1$, and exponent zero is the normalisation. After multiplication by $m_0$, this is the first part of item 2.

One more power leaves the space. The coefficient of $v_{N-1}$ in $H^{N-1}v_0$ is $b_1\cdots b_{N-1}$, hence

$$H^Nv_0=(PHP)^Nv_0+b_1\cdots b_N\,v_N .$$

The two terms are orthogonal, and their squared norms give the excess in item 2. Finally $a_0=\langle v_0|H|v_0\rangle=m_1/m_0$, and $b_1^2=\|(H-a_0)v_0\|^2=m_2/m_0-a_0^2$.

**Limits.** Polynomials are dense in the square-integrable functions on the band with weight $\rho$. The infinite matrix $J$ is therefore unitarily equivalent to multiplication by $\omega$ on that space. Since $\rho>0$ almost everywhere in the band, the spectrum of $J$ is $[E_1,E_2]$. It has no isolated points, so all of it is essential spectrum.

Let $a_n\to a_\infty$ and $b_n\to b_\infty$, and let $J_\infty$ have these constant coefficients. The entries of $J-J_\infty$ tend to zero along its three diagonals, so the difference is compact. By Weyl's theorem both matrices have the same essential spectrum. The sine transform with functions $\sin[(n+1)\theta]$ turns $J_\infty$ into multiplication by $a_\infty+2b_\infty\cos\theta$. Consequently

$$[a_\infty-2b_\infty,\;a_\infty+2b_\infty]=[E_1,E_2],$$

which gives $a_\infty=E_c$ and $b_\infty=W/4$.

**Terminator.** Removing the first site of a constant tail leaves the same tail. Its Green's function obeys $\tau=1/(z-E_c-b_\infty^2\tau)$, or

$$b_\infty^2\tau^2-(z-E_c)\tau+1=0 .$$

The root that decays as $1/z$ is the one in item 4. A moment $m_k/m_0=(J^k)_{00}$ is a sum over closed walks of $k$ steps from index $0$. A walk with $k\le2N-1$ cannot reach index $N$ and return, so the replaced coefficients do not enter these moments.

## Route B: orthogonal polynomials and quadrature

**Recurrence.** This route starts from $\rho$. Let $P_n(\omega)$ be the monic polynomials of degree $n$ that are orthogonal with weight $\rho$, and let $h_n=\int P_n^2\rho\,d\omega>0$. Expanding $\omega P_n$ in these polynomials leaves three terms:

$$P_{n+1}=(\omega-a_n)P_n-b_n^2P_{n-1},\qquad a_n=\frac1{h_n}\int\omega P_n^2\rho\,d\omega,\qquad b_n^2=\frac{h_n}{h_{n-1}} .$$

The vectors $v_n=P_n(H)\phi/\sqrt{h_n}$ obey the Lanczos recursion, so these are the Lanczos coefficients. With $P_0=1$ and $P_1=\omega-m_1/m_0$ one finds $a_0=m_1/m_0$ and $b_1^2=h_1/h_0=m_2/m_0-a_0^2$.

**Continued fraction.** Define

$$Q_n(z)=\int\frac{P_n(z)-P_n(\omega)}{z-\omega}\rho(\omega)\,d\omega ,\qquad Q_0=0,\quad Q_1=m_0 .$$

Inserting the recurrence for $P_{n+1}$ produces the same recurrence for $Q_{n+1}$ plus the term $\int P_n\rho\,d\omega$, which vanishes for $n\ge1$. The conventions $P_{-1}=0$, $Q_{-1}=-1$ and $b_0^2=m_0$ extend both recurrences to $n=0$.

The claim is $G_N=Q_N/P_N$. It holds for $N=1$. Going from $N$ to $N+1$ replaces $z-a_{N-1}$ by $z-a_{N-1}-b_N^2/(z-a_N)$. In the recurrences this changes $Q_N$ into $Q_N-b_N^2Q_{N-1}/(z-a_N)=Q_{N+1}/(z-a_N)$, and likewise for $P_N$. The quotient becomes $Q_{N+1}/P_{N+1}$, which completes the induction.

**Moments.** From the definition of $Q_N$,

$$G(z)P_N(z)-Q_N(z)=\int\frac{P_N(\omega)\rho(\omega)}{z-\omega}\,d\omega=\sum_{k\ge0}\frac{1}{z^{k+1}}\int\omega^kP_N\rho\,d\omega$$

for $|z|$ beyond the band. Orthogonality removes the terms $k<N$, and the term $k=N$ is $h_N/z^{N+1}$. Division by $P_N(z)=z^N+\cdots$ gives

$$G(z)-G_N(z)=\frac{h_N}{z^{2N+1}}+O(z^{-2N-2}) .$$

The coefficient of $z^{-k-1}$ in either function is its $k$th moment. Moments $0$ to $2N-1$ therefore agree, and the next one differs by $h_N=m_0b_1^2\cdots b_N^2$.

**Poles and weights.** Suppose $P_N$ changed sign at fewer than $N$ points in the band. Multiplying it by the polynomial with simple zeros at these points would give a product of one sign and a nonzero integral with $\rho$, against orthogonality. Hence $P_N$ has $N$ simple zeros $\varepsilon_j$ in the band, and $w_j=Q_N(\varepsilon_j)/P_N'(\varepsilon_j)$. The moment result means $\sum_jw_jf(\varepsilon_j)=\int f\rho\,d\omega$ for polynomials of degree at most $2N-1$. With $f=[P_N/(\omega-\varepsilon_j)]^2$,

$$w_jP_N'(\varepsilon_j)^2=\int\left[\frac{P_N(\omega)}{\omega-\varepsilon_j}\right]^2\rho\,d\omega>0 .$$

**Limit of $b_n$.** Write $b=W/4$ and use the normalised semicircle

$$s(\omega)=\frac{\sqrt{(\omega-E_1)(E_2-\omega)}}{2\pi b^2} .$$

This step takes as premise that $\rho\ge\kappa q^2s$ in the band, with a constant $\kappa>0$ and a monic real polynomial $q$ of degree $d$. The premise implies the condition of item 3.

Any monic polynomial of degree $N$ is $P_N$ plus terms orthogonal to it, so $h_N$ is the minimum of $\int P^2\rho\,d\omega$ over monic $P$ of that degree. For $N\ge1$ the monic Chebyshev polynomial $2b^NT_N((\omega-E_c)/2b)$ has modulus at most $2b^N$ in the band, which gives $h_N\le4m_0b^{2N}$.

For a lower bound put $\omega=E_c+2b\cos\theta$. Then $s\,d\omega$ becomes $(2/\pi)\sin^2\theta\,d\theta$ on $0<\theta<\pi$. The monic orthogonal polynomials of $s$ are $b^n\sin[(n+1)\theta]/\sin\theta$, with squared norm $b^{2n}$. Since $P_Nq$ is monic of degree $N+d$,

$$h_N\ge\kappa\int(P_Nq)^2s\,d\omega\ge\kappa\,b^{2N+2d} .$$

Both bounds give $h_N^{1/2N}\to b$. Because $h_N=m_0\prod_{n=1}^{N}b_n^2$, the geometric mean of the $b_n$ tends to $b$, and so does their limit: $b_\infty=W/4$.

**Limit of $a_n$.** Take the trial function

$$f=\sum_{l=1}^{L}(\pm1)^l\sin\!\left(\frac{\pi l}{L+1}\right)\frac{P_{M+l}}{\sqrt{h_{M+l}}} .$$

The mean $\int\omega f^2\rho\,d\omega/\int f^2\rho\,d\omega$ lies in $[E_1,E_2]$. For $M\to\infty$ it tends to $a_\infty\pm2b_\infty\cos[\pi/(L+1)]$. Then $L\to\infty$ gives $a_\infty+2b_\infty\le E_2$ and $a_\infty-2b_\infty\ge E_1$. With $4b_\infty=W$ these inequalities leave $a_\infty=E_c$.

**Terminator.** The polynomials of $s$ have constant coefficients $E_c$ and $b$, so the constant tail is the transform of $s$. Put $z-E_c=b(\eta+1/\eta)$ with $|\eta|<1$. From $\sin\theta/(1-2\eta\cos\theta+\eta^2)=\sum_{n\ge0}\eta^n\sin[(n+1)\theta]$,

$$\tau(z)=\frac{2}{\pi}\int_0^\pi\frac{\sin^2\theta\,d\theta}{z-E_c-2b\cos\theta}=\frac{\eta}{b},$$

since the term $n=0$ alone survives the integration. Solving for $\eta$ reproduces item 4. Changing coefficients with $n\ge N$ leaves $P_N$, $Q_N$ and $G_N$ unchanged. The terminated function and $G$ thus share the moments of $G_N$ up to order $2N-1$.

## Application: a model of the Cu(100) surface

Take a face-centred cubic half crystal with a (100) surface and one s-like orbital per site. The on-site energy is zero. Nearest neighbours are coupled by $-t$, with an assumed $t=$ 0.5 eV that is kept unchanged at the surface. All results below are those of this model.

**Moments.** Let $k_x,k_y\in(-\pi,\pi)$ be in units of the inverse surface lattice spacing, with $u=\cos(k_x/2)$ and $v=\cos(k_y/2)$. Each $\mathbf k$ gives a semi-infinite chain of layers with on-site energy $-2t(\cos k_x+\cos k_y)$ and coupling $-4tuv$. For $X=(4t-H)/4t$ these become $u^2+v^2$ and $uv$. The chain energies are $|u+ve^{i\theta}|^2$, with surface weight $(2/\pi)\sin^2\theta\,d\theta$. Expanding the $k$th power and averaging over $\mathbf k$ gives

$$\mu_k=\sum_{i=0}^{k}\frac{k+1}{(i+1)(k-i+1)}\binom ki^2c_ic_{k-i},\qquad c_i=\frac1{4^i}\binom{2i}{i}.$$

Here $2\sin^2\theta=1-\cos2\theta$ produces $\binom ki^2-\binom k{i+1}\binom k{i-1}$, which equals the factor shown before $c_ic_{k-i}$.

**Band.** The chain bands $[(u-v)^2,(u+v)^2]$ together span $0\le x\le4$. Thus $H$ has the band $[-12t,4t]$, with $W=16t=$ 8.00 eV, $E_c=-4t=$ −2.00 eV and $W/4=4t=$ 2.00 eV.

The premise of Route B holds. The density of $X$ is the $\mathbf k$ average of $\sqrt{[x-(u-v)^2][(u+v)^2-x]}/(2\pi u^2v^2)$, taken as zero outside each chain band. Consider the region $k_x^2+k_y^2\le4-x$ with $\bigl||k_x|-|k_y|\bigr|\le\sqrt x$. There $x-(u-v)^2\ge3x/4$ and $(u+v)^2-x\ge(4-x)/2$. Its area is at least a constant times $(4-x)\sqrt x$. The density is thus at least a constant times $x(4-x)^{3/2}$, and $q=x(x-4)$ serves.

**Coefficients.** Let $D_n=\det(\mu_{i+j})$ with $0\le i,j\le n$ and $D_{-1}=1$. Let $D_n'$ be the same determinant with last column $\mu_{i+n+1}$. The Gram determinant gives $h_n=D_n/D_{n-1}$. Cramer's rule for the coefficient of $x^n$ in $P_{n+1}$ gives $\sum_{l\le n}\alpha_l=D_n'/D_n$. With $\beta_n^2=h_n/h_{n-1}$, the coefficients of $H$ are $a_n=4t(1-\alpha_n)$ and $b_n=4t\beta_n$.

| $n$ | $a_n$ (eV) | $b_n$ (eV) |
|---|---|---|
| 0 | 0 | – |
| 1 | −1.50 | 1.41 |
| 2 | −1.66 | 1.90 |
| 3 | −1.90 | 1.94 |
| 4 | −1.92 | 1.93 |

The value $b_1^2=8t^2$ counts the eight neighbours of a surface atom. The last row lies closer to the limits than $a_0$ and $b_1$ do.

**Poles.** Five steps give the following poles and weights, which reproduce $m_0$ to $m_9$.

| $\varepsilon_j$ (eV) | $w_j$ |
|---|---|
| −4.94 | 0.0105 |
| −3.15 | 0.0769 |
| −1.08 | 0.257 |
| 0.525 | 0.457 |
| 1.67 | 0.199 |

**Terminated density.** At $\omega=E_c$ the terminator is $\tau=-i/b_\infty$. With the five steps above, the surface density there is 0.0758 states per eV and orbital, for one spin direction.

## What each route assumes

Route A uses a bounded self-adjoint $H$ and a start vector on which it can act repeatedly. Its limits need a spectrum that fills one interval, convergent coefficients and Weyl's theorem.

Route B uses a nonnegative density on a bounded band and its moments. Its limits need convergent coefficients and the lower bound $\rho\ge\kappa q^2s$, in place of Weyl's theorem.

In both routes the convergence comes from Rakhmanov's theorem. Items 1 and 2 hold without it and without the condition that $\rho$ is positive throughout the band.